# Sideward depletion: doping and built-in voltage from two readings

**Lecturer:** Two structures sit on one n-type silicon wafer of thickness $d$ = 300 µm and resistivity $\rho$ = 2000 Ω cm, at 300 K. The diode has a p⁺ layer on the front and an n⁺ ohmic contact over the whole back. The drift structure has p⁺ layers on both faces, tied together, and a small n⁺ ohmic anode. I made up these readings for the exercise and rounded them as data are:

| Reverse voltage at full depletion | Reading |
|---|---|
| diode, $V_1$ | 151.3 V |
| drift structure, $V_2$ | 37.4 V |

Each voltage has a standard error of 0.1 V, rounding included. The standard errors of $d$ and $\rho$ are 2 µm and 40 Ω cm. All errors are independent. Find the donor density $N$, the built-in voltage $V_b$ of a p⁺ junction and the electron mobility $\mu$.

**Student:** I object already. Two junctions each have half the distance to cover, so the voltage should halve, not drop to about a quarter.

**Lecturer:** Work out the voltage for one junction first. Assume uniform, fully ionised donors, no free carriers in the depleted part, neutral silicon elsewhere, and p⁺ layers of zero thickness. The n⁺ contacts add no band bending inside the wafer. Let $\varepsilon=\varepsilon_r\varepsilon_0$, let $q>0$ be the elementary charge, and measure depth $x$ from the junction.

**Student:** Poisson's equation is $\phi''=-qN/\varepsilon$. The field vanishes at the depletion edge $x=W$, so $\phi'(x)=qN(W-x)/\varepsilon$. Integrating from the face to the edge gives the band bending

$$U=V+V_b=\frac{qN}{\varepsilon}\int_0^W (W-x)\,dx=\frac{qNW^2}{2\varepsilon}.$$

It's quadratic in the width.

**Lecturer:** So insert the two widths. The diode is fully depleted at $W=d$, the drift structure when its two depletion edges meet at $W=d/2$:

$$U_1=\frac{qNd^2}{2\varepsilon},\qquad U_2=\frac{qNd^2}{8\varepsilon}=\frac{U_1}{4}.$$

**Student:** But there are two junctions. Shouldn't their voltages add?

**Lecturer:** Both faces are at the same potential, and each is biased against the same neutral layer. With leakage current set to zero, that layer has no voltage drop along it, so the small anode fixes its potential everywhere. The same $V_2$ therefore acts across each junction.

**Student:** And when the neutral layer is gone, what guides the electrons?

**Lecturer:** Take a region far enough from the anode that the potential varies with depth alone. With equal face potentials $\phi_f$, Poisson's equation gives

$$\phi(x)=\phi_f+\frac{qN}{2\varepsilon}\,x(d-x)=\phi_f+U_2-\frac{qN}{2\varepsilon}\left(x-\frac d2\right)^2.$$

The electron energy $-q\phi$ is a parabolic valley with its minimum at mid-depth. Its depth relative to the faces is $qU_2$, whatever the value of $\phi_f$. The majority carriers collect in that valley.

## From readings to parameters

**Student:** Then your data contradict you. The ratio $V_1/V_2$ is 4.05, not 4.

**Lecturer:** The factor of four relates band bendings, while the table lists applied voltages. Assume the same $V_b$ for every p⁺ junction and write both readings in terms of $U_2$ and $V_b$.

**Student:** That gives

$$V_1=4U_2-V_b,\qquad V_2=U_2-V_b.$$

Eliminating $U_2$ leaves $V_1=4V_2+3V_b$, so a positive $V_b$ pushes the ratio above 4. The excess is my signal:

$$U_2=\frac{V_1-V_2}{3},\qquad V_b=\frac{V_1-4V_2}{3}.$$

I get $U_2$ = 38.0 V and $V_b$ = 0.567 V. Neither needs the thickness or the permittivity.

**Lecturer:** The density needs both. Use $\varepsilon_r$ = 11.7, the compiled static value at 300 K (Ioffe Institute), and treat it as free of error.

**Student:** Then

$$N=\frac{8\varepsilon U_2}{qd^2}=\frac{8\varepsilon(V_1-V_2)}{3qd^2},$$

which is 2.18 × 10¹² cm⁻³. Could I have skipped the diode and put $V_2$ in place of $U_2$?

**Lecturer:** That replaces $U_2$ by $U_2-V_b$, so your density would come out low by the fraction $V_b/U_2$, here 1.5 percent. The difference of the two readings removes this bias.

**Student:** For the mobility I take the neutral wafer, with electron density $N$ and hole conduction left out. Then $\rho=1/(qN\mu)$, and

$$\mu=\frac{1}{qN\rho}=\frac{3d^2}{8\varepsilon\rho(V_1-V_2)}.$$

That is 1430 cm²/(V s). The elementary charge has cancelled.

## How the errors carry through

**Student:** The voltages are good to 0.1 V, so surely $V_b$ is too.

**Lecturer:** Differentiate before you say "surely".

**Student:** $\delta V_b=(\delta V_1-4\,\delta V_2)/3$. With independent errors of equal size $\sigma$,

$$\sigma_{V_b}^2=\frac{\sigma^2+16\sigma^2}{9}=\frac{17}{9}\sigma^2.$$

So the standard error is 0.14 V. The drift reading enters with four times the weight of the diode reading.

**Lecturer:** Now the density, to first order in the errors.

**Student:** $N$ is proportional to $(V_1-V_2)/d^2$, hence

$$\left(\frac{\sigma_N}{N}\right)^2=\frac{2\sigma^2}{(V_1-V_2)^2}+\frac{4\sigma_d^2}{d^2}.$$

The voltages contribute 0.12 percent and the thickness 1.3 percent. Together they give $\sigma_N$ = 2.9 × 10¹⁰ cm⁻³. A better voltmeter would attack the smaller term.

**Lecturer:** And the mobility?

**Student:** $\mu$ is proportional to $1/(N\rho)$, and the error of $\rho$ is independent of that of $N$:

$$\left(\frac{\sigma_\mu}{\mu}\right)^2=\left(\frac{\sigma_N}{N}\right)^2+\left(\frac{\sigma_\rho}{\rho}\right)^2.$$

The standard error is 34 cm²/(V s).

Something bothers me, though. If I recompute $V_2=U_2-V_b$ and add the variances $2\sigma^2/9$ and $17\sigma^2/9$, I get an error of 0.15 V. That's worse than the reading I started from.

**Lecturer:** You treated $U_2$ and $V_b$ as independent, yet both come from the same two readings. Their covariance is

$$\mathrm{cov}(U_2,V_b)=\frac{\sigma^2+4\sigma^2}{9}=\frac59\sigma^2.$$

The variance of a difference contains minus twice the covariance:

$$\sigma_{V_2}^2=\left(\frac29+\frac{17}9-\frac{10}9\right)\sigma^2=\sigma^2.$$

The original error returns.

**Student:** The recomputed voltages also match the readings perfectly. Doesn't that confirm the model?

**Lecturer:** No. Two readings fixed two unknowns, $U_2$ and $V_b$, so the match follows from the algebra. The resistivity doesn't help, because it brings in its own unknown, $\mu$.

**Student:** Then let me attack a premise. Suppose the wafer is thicker under the diode, by $\delta$.

**Lecturer:** Keep $d$ for the drift structure. The diode reading becomes $V_1=4U_2(1+\delta/d)^2-V_b$. Put that into your formula for $V_b$.

**Student:** The inferred value exceeds the true one by

$$\Delta V_b=\frac{4U_2}{3}\left[\left(1+\frac{\delta}{d}\right)^2-1\right]\approx\frac{8U_2\,\delta}{3d}$$

to first order in $\delta/d$. For an assumed $\delta$ of 1 µm, with $U_2$ as inferred above, that is 0.34 V. It's larger than the standard error I just quoted!

**Lecturer:** So state the premise with the result. For equal thickness under both structures, the answers with their standard errors are:

| Parameter | Value | Standard error |
|---|---|---|
| $N$ (cm⁻³) | 2.18 × 10¹² | 2.9 × 10¹⁰ |
| $V_b$ (V) | 0.57 | 0.14 |
| $\mu$ (cm²/(V s)) | 1430 | 34 |